# Comments on the origin invariance of the expanded induction energy

**1. Premises and conventions.** A molecule with fixed nuclei has a non-degenerate ground state $|0\rangle$, real wavefunctions and excitation energies $E_n-E_0$. A point charge $q$ sits at $\mathbf R=R\,\mathbf n$ from the molecular origin $O$, outside the molecule. Energies are of second order in $q$, in SI units, with

$$K=\left(\frac{q}{4\pi\varepsilon_0}\right)^2 .$$

Repeated indices are summed. For the particles of the molecule, with charges $e_i$ and positions $\mathbf r_i$ from $O$,

$$Q=\sum_i e_i,\qquad \mu_a=\sum_i e_i r_{ia},\qquad \Theta_{bc}=\tfrac12\sum_i e_i\,(3r_{ib}r_{ic}-r_i^2\delta_{bc}).$$

The field of the charge is $F_a=-\partial_a\phi$ and its gradient is $F_{bc}=\partial_bF_c$, both taken at $O$.

**2. Where the factor 1/3 comes from.** Expanding the potential about $O$ gives $\phi(\mathbf r)=\phi(0)-r_aF_a-\tfrac12 r_br_cF_{bc}-\dots$. Since $F_{bb}=0$ away from the charge, $\Theta_{bc}F_{bc}=\tfrac32\sum_i e_ir_{ib}r_{ic}F_{bc}$. The perturbation is therefore

$$V=Q\phi(0)-\mu_aF_a-\tfrac13\Theta_{bc}F_{bc}-\dots$$

The term in $Q$ is a number and has no matrix element between $|0\rangle$ and $|n\rangle$ for $n\neq0$. Second-order perturbation theory, $U=-\sum_{n\ne0}|\langle0|V|n\rangle|^2/(E_n-E_0)$, then gives

$$U=-\tfrac12\alpha_{ab}F_aF_b-\tfrac13A_{a,bc}F_aF_{bc}-\dots$$

with

$$\alpha_{ab}=2\sum_{n\ne0}\frac{\langle0|\mu_a|n\rangle\langle n|\mu_b|0\rangle}{E_n-E_0},\qquad A_{a,bc}=2\sum_{n\ne0}\frac{\langle0|\mu_a|n\rangle\langle n|\Theta_{bc}|0\rangle}{E_n-E_0}.$$

The cross term occurs twice in the square, which cancels the 2 in the definition of $A$ and leaves $\tfrac13$.

**3. Which powers of $R$ appear.** Differentiating $\phi(\mathbf r)=q/(4\pi\varepsilon_0|\mathbf r-\mathbf R|)$ and setting $\mathbf r=0$ gives

$$F_a=-\frac{q}{4\pi\varepsilon_0}\frac{n_a}{R^2},\qquad F_{bc}=\frac{q}{4\pi\varepsilon_0}\frac{\delta_{bc}-3n_bn_c}{R^3}.$$

The first two terms of the energy are thus

$$E_4=-\frac{K}{2R^4}\,\alpha_{ab}n_an_b,\qquad E_5=-\frac{K}{R^5}\,A_{a,bc}n_an_bn_c .$$

In $E_5$ the $\delta_{bc}$ part has dropped out because $A_{a,bb}=0$, and the two minus signs of $-\tfrac13$ and $F_a$ meet the $-3$ of $F_{bc}$. The next terms, quadrupole with quadrupole and dipole with octopole, carry $R^{-3}R^{-3}$ and $R^{-2}R^{-4}$. Both belong to $R^{-6}$, so $E_5$ is complete at its order.

**4. What changes when the origin moves.** Let the new origin $O'$ lie at $\mathbf d$ from $O$. The molecule and the charge stay where they are, so $\mathbf r_i'=\mathbf r_i-\mathbf d$ and $\mathbf R'=\mathbf R-\mathbf d$. Inserting this in the moments gives $\mu_a'=\mu_a-Qd_a$ and

$$\Theta'_{bc}=\Theta_{bc}-\tfrac32d_b\mu_c-\tfrac32d_c\mu_b+\delta_{bc}d_e\mu_e+\tfrac12Q\,(3d_bd_c-d^2\delta_{bc}).$$

The terms in $Q$ are numbers and again have no matrix elements between different states. Hence $\alpha'_{ab}=\alpha_{ab}$, for an ion as well as for a neutral molecule. Putting $\Theta'$ into the sum over states gives

$$A'_{a,bc}=A_{a,bc}-\left(\tfrac32d_b\alpha_{ac}+\tfrac32d_c\alpha_{ab}-\delta_{bc}d_e\alpha_{ae}\right).$$

**5. The re-expansion of the $R^{-4}$ term.** With the new origin,

$$E_4'=-\frac K2\,\frac{\alpha_{ab}R'_aR'_b}{R'^6}.$$

To first order in $\mathbf d$, the numerator is $\alpha_{ab}R_aR_b-2\alpha_{ab}R_ad_b$. From $R'^2=R^2-2\mathbf R\cdot\mathbf d+d^2$ follows $R'^{-6}=R^{-6}(1+6\,\mathbf n\cdot\mathbf d/R+\dots)$. Multiplying out at fixed $\mathbf d$,

$$E_4'=E_4+\frac{K}{R^5}\left[\alpha_{ab}n_ad_b-3(\mathbf n\cdot\mathbf d)\,\alpha_{ab}n_an_b\right]+O(R^{-6}).$$

**6. The compensation.** Contract the change of $A$ with $n_an_bn_c$. The first two terms in its bracket are equal after contraction, and the third has $n_bn_b=1$:

$$(A'_{a,bc}-A_{a,bc})\,n_an_bn_c=-3(\mathbf n\cdot\mathbf d)\,\alpha_{ab}n_an_b+\alpha_{ab}n_ad_b .$$

Replacing $R'$ by $R$ and $\mathbf n'$ by $\mathbf n$ in $E_5'$ costs terms of order $R^{-6}$, so

$$E_5'=E_5+\frac{K}{R^5}\left[3(\mathbf n\cdot\mathbf d)\,\alpha_{ab}n_an_b-\alpha_{ab}n_ad_b\right]+O(R^{-6}).$$

The bracket is the negative of the one in comment 5. Therefore

$$E_4'+E_5'=E_4+E_5+O(R^{-6}).$$

The sum through $R^{-5}$ is invariant through $R^{-5}$. Taken alone, $E_4$ is invariant through $R^{-4}$, and its change begins with the bracket of comment 5.

**7. The same statement at any order.** Let $S_N$ be the series through $R^{-N}$. Suppose that for either origin $U-S_N=O(R^{-N-1})$, uniformly in direction. Since $R'/R\to1$ at fixed $\mathbf d$, subtracting the two statements gives $S_N'-S_N=O(R^{-N-1})$. A truncated series can thus depend on the origin at the first omitted order and beyond.

**8. An isotropic polarizability away from the origin.** Let a point with isotropic polarizability $\alpha$ lie at $\mathbf c$ from $O$, and let $A$ vanish about that point. Passing from the point to $O$ is a shift by $-\mathbf c$, not $+\mathbf c$. Comment 4 then gives, about $O$,

$$A_{a,bc}=\alpha\left(\tfrac32c_b\delta_{ac}+\tfrac32c_c\delta_{ab}-\delta_{bc}c_a\right),\qquad E_5=-\frac{2K\alpha\,c\cos\theta}{R^5},$$

where $\theta$ is the angle between $\mathbf c$ and $\mathbf R$. The closed form confirms it. The energy is $-\tfrac12\alpha F^2$ with the field at $\mathbf c$, and for $c<R$

$$U=-\frac{K\alpha}{2|\mathbf R-\mathbf c|^4}=-\frac{K\alpha}{2R^4}-\frac{2K\alpha\,c\cos\theta}{R^5}-\frac{K\alpha\,c^2(6\cos^2\theta-1)}{R^6}-\dots$$

**9. Illustration: H₂O and Na⁺, origin at O or at the centre of mass.** Consider a model H₂O molecule of an oxidising process gas, with Na⁺ represented by a point charge $q=e$. The assumed geometry has O–H lengths $r$ of 0.96 Å and an angle $w$ of 105 degrees. With masses of 15.999 amu for O and 1.008 amu for H, the centre of mass C lies on the bisector, on the hydrogen side of the oxygen nucleus, at

$$d=\frac{2m_{\rm H}\,r\cos(w/2)}{m_{\rm O}+2m_{\rm H}},$$

which is 0.0654 Å. The molecule responds as in comment 8, with an assumed polarizability volume $\alpha/(4\pi\varepsilon_0)$ of 1.5 Å³. Its centre is assumed to lie on the bisector at $s$ = 0.2 Å from O, also towards the hydrogens.

The ion is on the bisector, on the oxygen side, at distance $R$ from O. Then $\cos\theta=-1$ for both origins. The distance from C is $R+d$, and the centre of polarizability is at $s-d$ from C. Hence

$$S_4^{\rm O}=-\frac{K\alpha}{2R^4},\qquad S_5^{\rm O}=S_4^{\rm O}+\frac{2K\alpha s}{R^5},$$

$$S_4^{\rm C}=-\frac{K\alpha}{2(R+d)^4},\qquad S_5^{\rm C}=S_4^{\rm C}+\frac{2K\alpha(s-d)}{(R+d)^5},\qquad U=-\frac{K\alpha}{2(R+s)^4}.$$

Energies in meV:

| $R$ (Å) | $S_4^{\rm O}$ | $S_4^{\rm C}$ | $S_5^{\rm O}$ | $S_5^{\rm C}$ | $U$ |
|---|---|---|---|---|---|
| 5 | −17.280 | −16.404 | −14.515 | −14.661 | −14.771 |
| 10.0 | −1.0800 | −1.0522 | −0.99358 | −0.99590 | −0.99773 |

At the shorter distance, moving the origin from O to C changes $S_4$ by 0.875 meV and $S_5$ by −0.146 meV. The leading forms of these changes follow from comments 5 and 8:

$$S_4^{\rm C}-S_4^{\rm O}\simeq\frac{2K\alpha d}{R^5},\qquad S_5^{\rm C}-S_5^{\rm O}\simeq-\frac{5K\alpha\left[s^2-(s-d)^2\right]}{R^6}=-\frac{5K\alpha\,d\,(2s-d)}{R^6}.$$

The second holds because $U-S_5$ begins with $-5K\alpha s^2/R^6$ for origin O and with $-5K\alpha(s-d)^2/R^6$ for origin C. Doubling $R$ divides the change of $S_4$ by 31.5 and that of $S_5$ by 62.9, close to the factors $2^5$ and $2^6$ of the leading forms. In this model, including the $R^{-5}$ term moves the dependence on the origin from order $R^{-5}$ to order $R^{-6}$.